# Miniband Narrowing and Collapse in an AC-Driven Superlattice

## 1. A drive made of impulses

Consider an electron in a long row of identical quantum wells with period $d$. Neighbouring wells are coupled by tunnelling, and $c_n$ is the amplitude in well $n$. A Bloch state $c_n=e^{in\kappa}$ has the energy

$$E(\kappa)=-\frac{\Delta}{2}\cos\kappa ,\tag{1}$$

where $\kappa=kd$ is the phase advance from well to well and $\Delta$ is the full width of the miniband. Energies are measured from the band centre.

Let a field act as a very short pulse, so short that tunnelling during it can be neglected. The field tilts the row: the potential energy of well $n$ is proportional to $n$. The pulse therefore multiplies $c_n$ by $e^{-in\theta}$, where $\hbar\theta$ is the time integral of the potential step between neighbours. The Bloch state remains a Bloch state, with $\kappa$ replaced by $\kappa-\theta$. Half a period $T/2$ later an opposite pulse restores $\kappa$, and after another $T/2$ the cycle is complete. The state has returned to itself with the phase factor

$$\exp\left\{-\frac{i}{\hbar}\frac{T}{2}\left[E(\kappa-\theta)+E(\kappa)\right]\right\}\equiv e^{-i\varepsilon T/\hbar}.$$

With $\cos a+\cos b=2\cos\frac{a-b}{2}\cos\frac{a+b}{2}$, the effective energy is

$$\varepsilon=-\frac{\Delta}{4}\left[\cos(\kappa-\theta)+\cos\kappa\right]=-\frac{\Delta}{2}\cos\frac{\theta}{2}\,\cos\!\left(\kappa-\frac{\theta}{2}\right).\tag{2}$$

The drive has multiplied the miniband width by $|\cos(\theta/2)|$. For $\theta=\pi$ the width is zero: the electron spends equal times at two wavenumbers with opposite energies and opposite velocities, and both averages vanish. Tunnelling itself has not been weakened. For a sinusoidal field the wavenumber moves continuously, and the average over two points becomes an integral.

## 2. The sinusoidally driven chain

The electron has charge $-e$, with $e>0$. A uniform field $F\cos\omega t$ along the axis gives the potential energy $+eFz\cos\omega t$, and well $n$ lies at $z=nd$. The model keeps one miniband, nearest-neighbour coupling and an infinite chain. It leaves out transitions to other minibands, which requires that neither $\hbar\omega$ and its multiples nor the step $eFd$ couple the minibands appreciably. It also leaves out scattering and the interaction between electrons. The amplitudes obey

$$i\hbar\dot c_n=-\frac{\Delta}{4}\left(c_{n+1}+c_{n-1}\right)+n\,eFd\cos(\omega t)\,c_n .\tag{3}$$

Without the field, $c_n\propto e^{in\kappa}$ gives $-\frac{\Delta}{4}(e^{i\kappa}+e^{-i\kappa})$, which is (1) and fixes the factor $\Delta/4$.

The impulse case suggests a Bloch state with a moving wavenumber,

$$c_n(t)=e^{inq(t)-i\alpha(t)} .\tag{4}$$

Its time derivative gives $i\hbar\dot c_n=(-n\hbar\dot q+\hbar\dot\alpha)c_n$. The right side of (3) is $[-\frac{\Delta}{2}\cos q+n\,eFd\cos\omega t]\,c_n$. The two sides agree for every $n$ if the terms proportional to $n$ and those independent of $n$ agree separately:

$$\hbar\dot q=-eFd\cos\omega t,\qquad \hbar\dot\alpha=-\frac{\Delta}{2}\cos q .\tag{5}$$

Integrating the first equation gives

$$q(t)=\kappa-x\sin\omega t,\qquad x=\frac{eFd}{\hbar\omega},\tag{6}$$

with $\kappa=Kd$ the initial value, which is also the mean of $q$ over a cycle. The parameter $x$ is the amplitude, in radians, of the oscillation of $q$. With $\alpha(0)=0$, the second equation gives

$$\alpha(t)=-\frac{\Delta}{2\hbar}\int_0^t\cos(\kappa-x\sin\omega s)\,ds .\tag{7}$$

Equations (4), (6) and (7) solve (3) without approximation. At $t=0$ they are the plane waves $e^{in\kappa}$ with $-\pi<\kappa\le\pi$, which form a complete set on the chain. Since the evolution is unitary, they remain complete.

## 3. Quasi-energies

Let $T=2\pi/\omega$. A Floquet state satisfies $c_n(t+T)=e^{-i\varepsilon T/\hbar}c_n(t)$, and $\varepsilon$ is its quasi-energy. In (4) the wavenumber $q$ returns after each period, while $\alpha$ grows by the integral of a periodic function over one period, the same amount from any starting time. Hence (4) is a Floquet state, and its quasi-energy is the cycle average of the band energy,

$$\varepsilon(\kappa)=-\frac{\Delta}{2}\,\frac{1}{2\pi}\int_{-\pi}^{\pi}\cos(\kappa-x\sin\tau)\,d\tau .\tag{8}$$

A dc part of the field would make $q$ drift, and this step would in general fail.

Expand the integrand as $\cos\kappa\cos(x\sin\tau)+\sin\kappa\sin(x\sin\tau)$. The second term is odd in $\tau$ and integrates to zero. In the first, use the power series of the cosine. The average of $\sin^{2m}\tau$ is the constant term of $(e^{i\tau}-e^{-i\tau})^{2m}/(2i)^{2m}$, that is

$$\frac{(-1)^m}{(-1)^m4^m}\binom{2m}{m}=\frac{(2m)!}{4^m(m!)^2}.$$

The factor $(2m)!$ cancels the one in the cosine series, so that

$$\frac1{2\pi}\int_{-\pi}^{\pi}\cos(x\sin\tau)\,d\tau=\sum_{m=0}^{\infty}\frac{(-1)^m}{(m!)^2}\left(\frac{x}{2}\right)^{2m}=J_0(x).\tag{9}$$

This series defines the Bessel function $J_0$. The result is

$$\varepsilon(K)=-\frac{\Delta}{2}J_0\!\left(\frac{eFd}{\hbar\omega}\right)\cos Kd\quad(\text{modulo }\hbar\omega),\tag{10}$$

$$\Delta_{\rm eff}=\Delta\,|J_0(x)| .\tag{11}$$

The words "modulo $\hbar\omega$" are needed because $\varepsilon$ is defined by $e^{-i\varepsilon T/\hbar}$, which does not change when $\hbar\omega$ is added to $\varepsilon$. The width (11) belongs to the branch that is continuous in $K$. If $\Delta_{\rm eff}<\hbar\omega$, this branch fits into one Floquet zone and its width can be read there directly. Otherwise it is folded. No high-frequency approximation was made, so within the model (10) holds in both cases.

The starting phase of the field does not affect the width. For a field $F\cos(\omega t+\varphi)$ and initial phase advance $\kappa_0$,

$$q(t)=\kappa_0+x\sin\varphi-x\sin(\omega t+\varphi).\tag{12}$$

The average over a cycle is again (8), with $\kappa=\kappa_0+x\sin\varphi$. Only the relation between the initial wavenumber and the mean wavenumber has changed.

## 4. Weak drive, strong drive and inversion

For $x\ll1$ the first two terms of (9) give $\Delta_{\rm eff}\approx\Delta(1-x^2/4)$. The narrowing is quadratic in the field, since reversing the field cannot alter the width.

For $x\gg1$ the average of $e^{ix\sin\tau}$, which equals $J_0(x)$ because its odd part vanishes, comes mainly from the points $\tau=\pm\pi/2$, where the phase is stationary. Near $\tau=\pi/2$ write $\tau=\pi/2+s$ and $\sin\tau\approx1-s^2/2$. The contribution is

$$\frac{e^{ix}}{2\pi}\int_{-\infty}^{\infty}e^{-ixs^2/2}ds=\frac{e^{ix}}{2\pi}\sqrt{\frac{2\pi}{x}}\,e^{-i\pi/4}.$$

The other point gives the complex conjugate, and the sum is

$$J_0(x)\approx\sqrt{\frac{2}{\pi x}}\cos\!\left(x-\frac{\pi}{4}\right).\tag{13}$$

The stationary points are the turning points of $q$, where the field passes through zero. The electron lingers near $\kappa\pm x$, much as it rests at two wavenumbers in the impulse case. Two wavenumbers separated by $\theta=2x$ would give the factor $\cos x$ in (2). The continuous passage adds the phase $-\pi/4$ and the slow decrease of the amplitude.

The miniband collapses when $x$ equals a zero $x_j$ of $J_0$, at the field

$$F_j=\frac{x_j\hbar\omega}{ed}.\tag{14}$$

Every $K$ then has $\varepsilon=0$. The one-cycle propagator is the identity, and any initial state returns after each cycle.

Where $J_0<0$ the dispersion is inverted. The cycle-averaged velocity is the average of $\hbar^{-1}dE/dk$ along the path (6). The derivative with respect to $K$ can be taken outside the average, which gives $\hbar^{-1}d\varepsilon/dK$, that is, $J_0(x)$ times the field-free velocity at $K$. A packet narrow in $K$ then drifts, on average over a cycle, against its field-free direction.

## 5. A miniband of 20 meV

Take the round model parameters $\Delta=20$ meV, $d=10$ nm and $\hbar\omega=25$ meV. The drive frequency is 6.045 THz and its period 165.4 fs. The state must stay coherent for at least about this time if the quasi-energies are to have a meaning. Here $\Delta<\hbar\omega$, so no folding occurs at any field strength.

Since 1 MV/m is 1 mV/nm, a field of 2.5 MV/m gives $eFd=2.5\times10=25$ meV and $x=25/25=1$. The width is $20\times0.7652=15.30$ meV; the quadratic estimate gives $20\times0.75=15$ meV. Other fields give:

| $x$ | $F$ (MV/m) | $J_0(x)$ | width (meV) |
|---|---|---|---|
| 0 | 0 | 1 | 20.00 |
| 1.0000 | 2.500 | 0.7652 | 15.30 |
| 2.0000 | 5.000 | 0.2239 | 4.48 |
| 2.4048 | 6.012 | 0 | 0 |
| 3.5000 | 8.750 | −0.3801 | 7.60 |
| 5.5201 | 13.800 | 0 | 0 |

The first collapse field follows from (14): $F_1=2.4048\times25\ \text{meV}/(e\times10\ \text{nm})=6.01$ MV/m, or 60.1 kV/cm. The second is 13.80 MV/m, or 138.0 kV/cm. Between them the band reopens with inverted dispersion, as the negative $J_0$ at $x=3.5$ shows.

These fields belong to the one-miniband model. The step $eFd=x\hbar\omega$ is 60 meV at the first collapse and 138 meV at the second. In a GaAs-type superlattice with this period and miniband width, the gap to the next miniband is of the order of 100 meV. Four photons of 25 meV also bridge such a gap, so part of the probability can pass to the next miniband within a cycle. There the first collapse is expected to be only approximate, and at the second the step exceeds a gap of that size, so the model cannot be relied on. This is an order-of-magnitude estimate: the gap depends on the barrier material, and no calculation with more than one miniband is made here.

These widths were tested by integrating (3) directly over one cycle and taking the quasi-energies from the phases of the propagator. At all six field strengths the whole band agrees with (10) to better than $10^{-5}$ meV. The two collapse points were also located from the integrated quasi-energies alone. The folded case was tested with $\hbar\omega=8$ meV and $x=1$, where the unfolded width of 15.30 meV exceeds the photon energy: the factors $e^{-i\varepsilon T/\hbar}$ agree with (10). A further test, with $\varphi=0.7$ rad and $x=1$, confirmed the label shift $x\sin\varphi=0.644$ rad and the unchanged width.

## 6. An electron released from one well

The collapse can also be followed in space. Let the electron start in well 0, so that $c_n(0)=\delta_{n0}=\int_{-\pi}^{\pi}e^{in\kappa}\,d\kappa/2\pi$. Each plane wave evolves by (4). Define

$$Z(t)=\frac{\Delta}{2\hbar}\int_0^t e^{ix\sin\omega s}\,ds=|Z|e^{i\chi}.\tag{15}$$

Then (7) reads $-\alpha=\mathrm{Re}(e^{i\kappa}Z^*)=|Z|\cos(\kappa-\chi)$. Shifting the integration variable by $\chi$, which is allowed because the integrand is periodic, gives

$$c_n(t)=e^{in(\chi-x\sin\omega t)}g_n,\qquad g_n=\int_{-\pi}^{\pi}\frac{d\kappa}{2\pi}\,e^{in\kappa}e^{i|Z|\cos\kappa}.\tag{16}$$

The prefactor has modulus one, so the probabilities are $|g_n|^2$. They are even in $n$, as the substitution $\kappa\to-\kappa$ shows, and the mean displacement is zero. For the mean square, integration by parts shows that $ng_n$ is, up to a factor $i$, the Fourier coefficient of the derivative of $e^{i|Z|\cos\kappa}$. Parseval's theorem then gives

$$\sum_n n^2|g_n|^2=\int_{-\pi}^{\pi}\frac{d\kappa}{2\pi}\,|Z|^2\sin^2\kappa=\frac{|Z|^2}{2},\qquad z_{\rm rms}=\frac{d\,|Z|}{\sqrt2}.\tag{17}$$

After $N$ whole cycles the average in (15) is $J_0(x)$, so $|Z|=\Delta|J_0|NT/2\hbar$ and

$$z_{\rm rms}(NT)=\frac{\pi N d}{\sqrt2}\,\frac{\Delta|J_0(x)|}{\hbar\omega}.\tag{18}$$

For five cycles without field this is $(5\pi\times10\ \text{nm}/\sqrt2)(20/25)=88.9$ nm. At $x=1$ it is $0.7652\times88.9=68.0$ nm. At the first collapse it is zero.

The electron is not held still at collapse. Released at a maximum of the field, as here, it spreads during the cycle to an rms displacement of 6.66 nm, about two thirds of a period, and comes back. For another starting phase the largest displacement is different, but the return is the same. The largest value on the time grid used occurs at half a cycle. This fits (15): the derivative of $|Z|^2$ is proportional to the real part of $Z^*e^{ix\sin\omega t}$, which at $t=T/2$ is $\mathrm{Re}\,Z=\Delta TJ_0/4\hbar=0$. Direct integration of (3) confirmed (17) throughout this cycle and (18) for the three drive strengths.

## 7. What spoils the collapse

**Coupling to second neighbours.** Add $-b\cos2kd$ to the band energy. Along the path (6) its argument is $2\kappa-2x\sin\omega t$, and the average in (8) now gives

$$\varepsilon(\kappa)=-\frac{\Delta}{2}J_0(x)\cos\kappa-b\,J_0(2x)\cos2\kappa .\tag{19}$$

At the first zero of $J_0(x)$ the second term survives, since $J_0(2x_1)=-0.2375$. For $b=1$ meV the remaining width is $2\times1\times0.2375=0.475$ meV. Direct integration with the extra coupling gives the same value. The drive still narrows this band strongly, but the electron no longer returns completely after a cycle.

**The ends of the chain.** In an open chain the end wells lack a neighbour, and the plane waves (4) are no longer solutions. To find the effect at collapse, remove the field term by $c_n=a_ne^{-inx\sin\tau}$, with $\tau=\omega t$. With $\eta=\Delta/4\hbar\omega$ and $f(\tau)=e^{ix\sin\tau}$, equation (3) becomes

$$i\frac{da_n}{d\tau}=-\eta\left(f^*a_{n+1}+f\,a_{n-1}\right).\tag{20}$$

A hop to the right carries the factor $f$ and a hop to the left $f^*$. Expand the one-cycle propagator in powers of $\eta$, each power being a sum over paths with that number of hops. In the infinite chain the propagator at collapse is the identity for every $\eta$, so each power sums to zero. The open chain, with its first well numbered 1, differs by the missing paths through well 0.

Let $G(\tau)=\int_0^\tau f\,ds$, which vanishes at $\tau=2\pi$ because $J_0(x)=0$. To second order the missing path is $1\to0\to1$, with amplitude proportional to $A=\int_0^{2\pi}fG^*d\tau$. Since $f=G'$, the real part of $A$ is $\frac12|G|^2$ taken between the limits, which is zero. Also $f(\tau+\pi)=f^*(\tau)$, hence $G(\tau+\pi)=G(\pi)+G^*(\tau)$. Shifting the integration variable by $\pi$ gives $A=G^*(\pi)\int f^*d\tau+\int f^*G\,d\tau=A^*$. So $A$ is real as well, and therefore zero.

To third order the missing paths are $1\to0\to1\to2$ and its reverse. The first has the amplitude $(i\eta)^3B$ with

$$B=\int_0^{2\pi}fG^*\left[G(2\pi)-G\right]d\tau=-\int_0^{2\pi}f\,|G|^2\,d\tau .\tag{21}$$

Removing these paths leaves an effective coupling of size $\hbar\omega\,\eta^3|B|/2\pi$ between the last two wells at each end. In a chain of four or more wells these two pairs are separate, and two coupled levels split symmetrically about zero. The spread of the quasi-energies is then, to leading order,

$$\delta\varepsilon=\frac{\hbar\omega\,\eta^3|B|}{\pi}=\frac{|B|}{64\pi}\,\frac{\Delta^3}{(\hbar\omega)^2}.\tag{22}$$

At fixed $x$ the number $B$ is fixed, and the spread falls as $1/\omega^2$. For 12 wells at the first collapse, direct integration gives 0.117, 0.0300 and 0.0075 meV at photon energies of 25, 50 and 100 meV. The last two have the ratio 3.98, close to the factor 4 of (22). The integral (21) has $|B|=1.897$ at the first collapse, so (22) predicts 0.121, 0.0302 and 0.0075 meV; the remaining difference is of higher order in $\eta$. At 25 meV the spread is about 0.6 % of the field-free width $\Delta$, so the quasi-energies of this chain still collapse almost completely. The small spread matters only over long times: within the one-miniband model, an electron that starts in an end well oscillates slowly between this well and its neighbour. At 25 meV, for release at a field maximum, the probability in the end well falls to about 0.2 after about a hundred cycles (some 17 ps), most of the rest being in the neighbouring well, and it is back near 1 after about two hundred cycles. This presumes that the electron stays coherent that long. The full set of values is in the numerical output.

## Calculated quantities

```
miniband width without field: 20.0 meV
superlattice period: 10.0 nm
photon energy: 25.0 meV
drive frequency: 6.045 THz
drive period: 165.4 fs
x | field MV/m | J0(x) | width from law meV | width from chain meV
0.0000 | 0.000 | 1.0000 | 20.0000 | 20.0000
1.0000 | 2.500 | 0.7652 | 15.3040 | 15.3040
2.0000 | 5.000 | 0.2239 | 4.4778 | 4.4778
2.4048 | 6.012 | 0.0000 | 0.0000 | 0.0000
3.5000 | 8.750 | -0.3801 | 7.6026 | 7.6026
5.5201 | 13.800 | 0.0000 | 0.0000 | 0.0000
collapse 1 found from chain: x = 2.4048, field 6.012 MV/m = 60.12 kV/cm
collapse 2 found from chain: x = 5.5201, field 13.800 MV/m = 138.00 kV/cm
folded case: photon 8.0 meV, x = 1, unfolded width 15.3040 meV
folded case: largest error of Floquet factor 4.0e-11
initial phase 0.7 rad, x = 1: label shift 0.6442 rad
rms displacement after 5 cycles, x = 0.0000: 88.86 nm
rms displacement after 5 cycles, x = 1.0000: 67.99 nm
rms displacement after 5 cycles, x = 2.4048: 0.00 nm
largest rms displacement within a cycle at collapse 1: 6.66 nm
reached at fraction of the cycle: 0.50
second-neighbour amplitude b: 1.0 meV
J0 at twice the first zero: -0.2375
width left at collapse 1 by b: 0.4751 meV
open chain of 12 wells at collapse 1, photon 25 meV: spread 0.11746 meV
open chain of 12 wells at collapse 1, photon 50 meV: spread 0.02999 meV
open chain of 12 wells at collapse 1, photon 100 meV: spread 0.00754 meV
ratio of the last two spreads: 3.979
```
